\section*{Temperature rise added by a thin silica film under an ac heater}

\section*{Question}

A long, straight metal line of full width $w=2b=20~\mu\mathrm{m}$ lies on a silica film of thickness $t=300$ nm. The film covers a thick sintered AlN substrate, an electrical insulator used to spread heat. A sinusoidal current of frequency $f=1$ kHz flows in the line, which serves as both heater and thermometer. The mean electrical power per unit length is $P=20$ W/m.

The conductivities are $\kappa_f=1.3$ W/(m K) for the film and $\kappa_s=170$ W/(m K) for the substrate. The heat capacities per volume are $C_f=1.6$ and $C_s=2.4$ MJ/(m$^3$ K). The AlN values and $C_f$ are rough typical ones. Voltages are read between inner taps 2.0 mm apart, far from the ends of the line, so heat flows in the cross-section alone. Let $x$ run across the line from its centre and $z$ downward from the film surface. Time is written $s$, because $t$ denotes the thickness. Until part (f) all contacts are perfect and the heat enters the film uniformly over the width of the line.

\section*{(a) Heating and signal}

\textbf{Find the amplitude of the oscillating heating, and show how the temperature oscillation appears in the voltage.}

\textbf{Answer.} Let the current be $I=\sqrt2\,I_{\rm rms}\cos\omega s$ with $\omega=2\pi f$, and let $R'$ be the resistance per length. The power per length is
\begin{equation}
R'I^2=2P\cos^2\omega s=P(1+\cos\Omega s),\qquad \Omega=2\omega,
\end{equation}
with $P=R'I_{\rm rms}^2$. The oscillating part has frequency $2f$, and its amplitude equals the mean, 20 W/m. Had 20 W/m been the peak of the total power, the amplitude would have been half as large.

The oscillating temperature of the line is $\mathrm{Re}(\theta e^{i\Omega s})$, where $\theta$ is a complex amplitude averaged over the width. Its real part is in phase with the heating. If the resistance is $R_0(1+\alpha\,\delta T)$ about its mean, the in-phase part contributes to the voltage
\begin{equation}
\sqrt2 I_{\rm rms}R_0\alpha\,\mathrm{Re}\,\theta\,\cos\omega s\cos2\omega s
=\tfrac12\sqrt2 I_{\rm rms}R_0\alpha\,\mathrm{Re}\,\theta\,(\cos3\omega s+\cos\omega s).
\end{equation}
The in-phase part of the third harmonic therefore has the rms value $V_3=\tfrac12V_1\alpha\,\mathrm{Re}\,\theta$, where $V_1=I_{\rm rms}R_0$. The imaginary part of $\theta$ produces a third harmonic a quarter cycle out of phase, which a lock-in amplifier can separate. Measuring $V_3$ gives the in-phase temperature amplitude of the line.

\section*{(b) The leading estimate}

\textbf{Estimate how much the film adds to the temperature amplitude of the line. State the assumptions.}

\textbf{Answer.} Three assumptions are made. The film is much thinner than the line is wide, so heat crosses it vertically. The film stores little heat during a cycle, so the same flux leaves it as enters. The substrate conducts much better than the film, so replacing bare substrate by coated substrate leaves the substrate's own response nearly unchanged.

The flux amplitude is
\begin{equation}
p_0=\frac Pw=\frac{20~\mathrm{W/m}}{20\times10^{-6}~\mathrm m}=1.0\times10^6~\mathrm{W/m^2}.
\end{equation}
Fourier's law for a uniform vertical flux, $p_0=\kappa_f\,\Delta\theta/t$, gives
\begin{equation}
\Delta\theta_0=\frac{Pt}{\kappa_fw}
=\frac{20\times300\times10^{-9}}{1.3\times20\times10^{-6}}~\mathrm K=0.23~\mathrm K .
\label{simple}
\end{equation}
If 20 $\mu$m were the half width, the flux and this result would be halved.

\section*{(c) Why the two responses add}

\textbf{Solve the heat equation for the layered system and derive the estimate of part (b) as a limit. What does the film do if its conductivity is comparable with that of the substrate?}

\textbf{Answer.} In layer $j$ the complex temperature $\Theta(x,z)$ obeys
\begin{equation}
i\Omega C_j\Theta=\kappa_j(\Theta_{xx}+\Theta_{zz}).
\end{equation}
For $\Theta=g(z)\cos kx$ this becomes
\begin{equation}
g''=q_j^2g,\qquad q_j^2=k^2+\frac{i\Omega C_j}{\kappa_j},\qquad \gamma_j=\kappa_jq_j,
\end{equation}
where the root with positive real part is taken. In the substrate the decaying solution is $g\propto e^{-q_sz}$. Its downward flux is $-\kappa_sg'=\gamma_sg$, so the ratio of temperature to flux at its top is $1/\gamma_s$.

In the film, let $g_0$ and $j_0$ be the temperature and downward flux at $z=0$. Then
\begin{align}
g(z)&=g_0\cosh q_fz-\frac{j_0}{\gamma_f}\sinh q_fz,\\
j(z)&=-\kappa_fg'(z)=j_0\cosh q_fz-\gamma_fg_0\sinh q_fz .
\end{align}
At $z=t$ both are continuous, so $g(t)=j(t)/\gamma_s$. Dividing this condition by $\cosh q_ft$ and writing $h=\tanh q_ft$ gives
\begin{equation}
g_0-\frac{j_0h}{\gamma_f}=\frac{j_0-\gamma_fg_0h}{\gamma_s}
\quad\Longrightarrow\quad
Z(k)\equiv\frac{g_0}{j_0}=\frac{1/\gamma_s+h/\gamma_f}{1+h\gamma_f/\gamma_s}.
\label{Z}
\end{equation}

The flux entering under the line has the Fourier form
\begin{equation}
p(x)=\frac1\pi\int_0^\infty\hat p(k)\cos kx\,dk,\qquad
\hat p(k)=\int_{-b}^{b}p_0\cos kx\,dx=P\,\frac{\sin kb}{kb}.
\end{equation}
Each component produces the surface temperature $Z\hat p\cos kx$. Averaging $\cos kx$ over the line gives a second factor $\sin(kb)/(kb)$:
\begin{equation}
\theta=\frac P\pi\int_0^\infty\left(\frac{\sin kb}{kb}\right)^2Z(k)\,dk .
\label{theta}
\end{equation}

The bare substrate has $Z=1/\gamma_s$. Subtracting it from (\ref{Z}) gives, without approximation,
\begin{equation}
Z-\frac1{\gamma_s}
=\frac{h/\gamma_f-h\gamma_f/\gamma_s^2}{1+h\gamma_f/\gamma_s}
=\frac h{\gamma_f}\,\frac{1-\gamma_f^2/\gamma_s^2}{1+h\gamma_f/\gamma_s}.
\end{equation}
The weight in (\ref{theta}) favours $k\lesssim1/b$, where $kt\lesssim t/b\ll1$. To first order in $t$ one may put $h\simeq q_ft$ in front and 1 in the denominator:
\begin{equation}
Z-\frac1{\gamma_s}\simeq\frac t{\kappa_f}\left(1-\frac{\gamma_f^2}{\gamma_s^2}\right).
\label{first}
\end{equation}
For slow heating $\gamma_f/\gamma_s\to\kappa_f/\kappa_s$. Integration by parts gives $\int_0^\infty\sin^2u/u^2\,du=\int_0^\infty\sin2u/u\,du=\pi/2$. The integral of the weight over $k$ is thus $\pi/(2b)=\pi/w$, and
\begin{equation}
\Delta\theta\simeq\frac{Pt}{\kappa_fw}\left[1-\left(\frac{\kappa_f}{\kappa_s}\right)^2\right].
\label{contrast}
\end{equation}
This is the estimate of part (b) when $\kappa_f\ll\kappa_s$. Here the squared ratio is $5.8\times10^{-5}$.

For a substrate of conductivity $2\kappa_f=2.6$ W/(m K) the bracket is 0.75. For slow heating the subtracted term in (\ref{first}) is $\kappa_ftk^2/\gamma_s^2$, the effect of sideways conduction in a sheet of conductance $\kappa_ft$. It now lowers the line temperature by about a quarter of the simple estimate, although the thin film carries only a small part of the heat sideways. For equal conductivities the bracket vanishes: in slow conduction the film cannot be told from more substrate. For $\kappa_f>\kappa_s$ it is negative, and the film cools the line by spreading the heat. Slow means that the thermal length in the substrate is much greater than $b$, which 1 kHz does not satisfy on such poor conductors. With the same heat capacities and the 300 nm film, the full integral (\ref{theta}) gives an in-phase film contribution of 0.73 of the simple estimate at 0.01 Hz but 0.67 at 1 kHz for $\kappa_s=2.6$ W/(m K). For equal conductivities it gives almost zero at 0.01 Hz but 0.24 at 1 kHz.

At finite frequency the heat capacities enter through
\begin{equation}
\frac{\gamma_f^2}{\gamma_s^2}=\frac{\kappa_f^2k^2+i\Omega\kappa_fC_f}{\kappa_s^2k^2+i\Omega\kappa_sC_s}.
\end{equation}
The modulus cannot exceed the larger of the ratios of the real and imaginary parts. The larger is $\kappa_fC_f/(\kappa_sC_s)=2.08/408=0.0051$, so in (\ref{first}) this term changes the film contribution by at most 0.51\%.

Heat storage in the film is governed by the length $\sqrt{\kappa_f/(C_f\Omega)}=8.0~\mu$m. This is much greater than $t$, as part (b) assumed.

\section*{(d) Spreading at the edges}

\textbf{Heat also spreads sideways in the film near the edges of the line. Find the leading fractional correction for slow heating and a perfectly conducting substrate.}

\textbf{Answer.} With $\gamma_s\to\infty$ and $\Omega\to0$, equation (\ref{Z}) becomes $Z=\tanh(kt)/(\kappa_fk)$. The estimate (\ref{simple}) corresponds to $Z=t/\kappa_f$. Their difference, with $y=kt$, is
\begin{align}
\Delta\theta_0-\Delta\theta
&=\frac{Pt}{\pi\kappa_f}\int_0^\infty\frac{\sin^2kb}{(kb)^2}
\left(1-\frac{\tanh kt}{kt}\right)dk\nonumber\\
&=\frac{Pt^2}{\pi\kappa_fb^2}\int_0^\infty\sin^2\!\left(\frac{by}t\right)\frac{y-\tanh y}{y^3}\,dy .
\end{align}
Write $\sin^2(by/t)=\frac12[1-\cos(2by/t)]$. For $b\gg t$ the cosine oscillates rapidly against a smooth integrable function, and its contribution vanishes. What remains is $\frac12J$, where
\begin{equation}
J=\int_0^\infty\frac{y-\tanh y}{y^3}\,dy .
\end{equation}

To evaluate $J$, take the logarithmic derivative of the product $\cosh y=\prod_{n\ge1}(1+y^2/a_n^2)$, with $a_n=(n-\frac12)\pi$:
\begin{equation}
\tanh y=\sum_{n\ge1}\frac{2y}{y^2+a_n^2}.
\end{equation}
Dividing by $y$ and letting $y\to0$ gives $1=\sum2/a_n^2$. Hence
\begin{equation}
y-\tanh y=2y\sum_{n\ge1}\left(\frac1{a_n^2}-\frac1{y^2+a_n^2}\right)
=2y^3\sum_{n\ge1}\frac1{a_n^2(y^2+a_n^2)}.
\end{equation}
All terms are positive, so they may be integrated one by one. Since $\int_0^\infty dy/(y^2+a_n^2)=\pi/(2a_n)$,
\begin{equation}
J=\pi\sum_{n\ge1}\frac1{a_n^3}
=\frac8{\pi^2}\sum_{n\ge1}\frac1{(2n-1)^3}
=\frac{7\zeta(3)}{\pi^2}.
\end{equation}
The last step removes the even terms, which sum to $\zeta(3)/8$, from $\zeta(3)=\sum n^{-3}$.

Dividing the deficit $Pt^2J/(2\pi\kappa_fb^2)$ by $\Delta\theta_0=Pt/(2\kappa_fb)$ gives
\begin{equation}
\frac{\Delta\theta_0-\Delta\theta}{\Delta\theta_0}
=\frac{Jt}{\pi b}=\frac{14\zeta(3)}{\pi^3}\frac tw=0.543\,\frac tw .
\end{equation}
With $t/w=0.015$ the reduction is 0.81\%, which lowers 0.2308 K to 0.2289 K. Numerical integration in the same limit also gives 0.81\%. The correction grows as the line is narrowed, and the vertical-flow picture fails when $w$ is comparable with $t$.

\section*{(e) Separating film from substrate}

\textbf{Find the response of the bare substrate when the line is narrow compared with the thermal length in AlN. How can an experiment separate it from the film's contribution?}

\textbf{Answer.} Let $q_0^2=i\Omega C_s/\kappa_s$. A line source at distance $r$ produces, per unit power per length, the surface temperature
\begin{equation}
\frac1{\pi\kappa_s}\int_0^\infty\frac{\cos kr}{\sqrt{k^2+q_0^2}}\,dk=\frac{K_0(q_0r)}{\pi\kappa_s},
\end{equation}
by the standard integral for the modified Bessel function $K_0$. At small argument $K_0(q_0r)\simeq-\ln(q_0r/2)-\gamma_E$, where $\gamma_E=0.5772$ is Euler's constant.

This must be averaged over source and observation points on the line. Two points placed uniformly on a length $w$ have separation $r$ with probability density $2(w-r)/w^2$, so
\begin{equation}
\langle\ln r\rangle=\int_0^w\frac{2(w-r)}{w^2}\ln r\,dr
=2(\ln w-1)-\left(\ln w-\tfrac12\right)=\ln w-\tfrac32 .
\end{equation}
With $w=2b$ the factors of 2 cancel:
\begin{equation}
\theta_s\simeq\frac P{\pi\kappa_s}\left[\frac32-\gamma_E-\ln(q_0b)\right].
\end{equation}
Define $\lambda_s=\sqrt{\kappa_s/(C_s\Omega)}$. Then $q_0=e^{i\pi/4}/\lambda_s$, and the in-phase part is
\begin{equation}
\mathrm{Re}\,\theta_s\simeq\frac P{\pi\kappa_s}\left[\frac32-\gamma_E+\ln\frac{\lambda_s}b\right].
\end{equation}
Here $\Omega=12566$ rad/s and $\lambda_s=75.1~\mu$m, so
\begin{equation}
\mathrm{Re}\,\theta_s\simeq0.03745\,(0.9228+2.016)~\mathrm K=0.110~\mathrm K .
\end{equation}

Since $\lambda_s\propto f^{-1/2}$, this part falls by $P/(2\pi\kappa_s)$ for each unit increase of $\ln f$. The film estimate contains no frequency. The integral (\ref{theta}), evaluated with and without the film, gives these in-phase amplitudes:
\begin{center}
\begin{tabular}{cccc}
$f$ (Hz) & bare (K) & coated (K) & difference (K)\\
500 & 0.1231 & 0.3518 & 0.2287\\
1000 & 0.1101 & 0.3388 & 0.2286\\
4000 & 0.0844 & 0.3129 & 0.2284
\end{tabular}
\end{center}
The slope of the measured signal against $\ln f$ gives $\kappa_s$, provided the substrate is several thermal lengths thick at the lowest frequency. With an insulated back face, the slope between 500 and 1000 Hz gives 170 W/(m K) for a 635 $\mu$m plate and 168 for a 380 $\mu$m plate, but 190 for a 250 $\mu$m plate. Once the substrate response has been calculated from $\kappa_s$ and a known $C_s$, or measured on an uncoated sample, subtraction leaves the film's contribution, and (\ref{simple}) gives $\kappa_f$.

The heat equation was also solved directly on a two-dimensional mesh extending 1 mm beyond the line and 1 mm below the film, with insulated outer boundaries. At 1 kHz the in-phase parts of the coated and bare solutions differ by 0.2287 K, against 0.2286 K from the integral. The simple estimate of 0.2308 K is about 1\% higher, mostly because of the edge spreading found in part (d).

\section*{(f) Imperfect contacts}

\textbf{Suppose the metal--silica and silica--AlN contacts each have thermal resistance $R=10^{-8}$ m$^2$ K/W, a rough typical size. What conductivity would be inferred if they were ignored?}

\textbf{Answer.} A flux $p_0$ causes a temperature jump $Rp_0$ at each contact. Together they add
\begin{equation}
2Rp_0=2\times10^{-8}\times10^6~\mathrm K=0.020~\mathrm K .
\end{equation}
The lower contact contributes slightly less than its half, because the heat reaching it has spread beyond the line. To see this, replace $1/\gamma_s$ in (\ref{Z}) by a general load $L$, which gives $Z=(L+h/\gamma_f)/(1+\gamma_fLh)$. Its derivative at $L=0$ is $1-h^2$. For slow heating over a perfect substrate this equals $1/\cosh^2kt$, which is below 1 for $k\ne0$.

Using $L=1/\gamma_s+R$ for the actual substrate, and adding $R$ for the upper contact, the integral gives a total shift of 0.0198 K. This is 8.6\% of the simple film temperature. If the substrate response is calculated, so that no contact is subtracted with it, the apparent conductivity is
\begin{equation}
\kappa_{\rm app}=\frac{Pt}{w(0.2286+0.0198)~\mathrm K}
=1.3\times\frac{0.2308}{0.2484}~\frac{\mathrm W}{\mathrm{m\,K}}
=1.21~\frac{\mathrm W}{\mathrm{m\,K}} .
\end{equation}
Films of several thicknesses reveal the error. If $P$, $w$, $\kappa_f$ and $R$ are the same for all of them, the leading contribution is $P(t/\kappa_f+2R)/w$. Its slope against $t$ gives $\kappa_f$, and its intercept gives the sum of the two contact resistances. Both are approximate, because the edge spreading of part (d) adds a negative term in $t^2$ that bends the line. This term is small beside $t/\kappa_f$ but not beside $2R$. For this line, a straight fit to films of 100, 200, 300 and 500 nm overestimates $\kappa_f$ by 2\% and the intercept by 8\%. For 100, 300, 600 and 1000 nm the errors are about 3.5\% and 21\%. The $t^2$ term should therefore be removed before fitting.

\section*{(g) The metal line}

\textbf{The line is 200 nm thick, with resistivity 30 n$\Omega$ m and heat capacity $C_m=2.5$ MJ/(m$^3$ K), both rough. Test the assumption of uniform flux, then judge whether the operating conditions are realistic.}

\textbf{Answer.} At 300 K the Wiedemann--Franz law gives the metal a conductivity $\kappa_m=244$ W/(m K). Let $d$ be its thickness. With temperature uniform through this thickness, the heat balance across the width is
\begin{equation}
\kappa_md\,\Theta''+p_0-p(x)=i\Omega C_md\,\Theta,\qquad \Theta'(\pm b)=0 .
\end{equation}
Expand the unknown flux as $p=\sum_na_n\cos(n\pi x/b)$. Let $S_n(k)$ be the average of $\cos(n\pi x/b)\cos kx$ over the line, and $\Theta_m$ that of $\Theta\cos(m\pi x/b)$. The reasoning that led to (\ref{theta}) now gives
\begin{equation}
\Theta_m=\sum_nM_{mn}a_n,\qquad
M_{mn}=\frac{2b}\pi\int_0^\infty S_mS_nZ\,dk .
\end{equation}
Averaging the heat balance with the same cosine, and integrating by parts twice, gives
\begin{equation}
\frac{a_m}{\nu_m}+\left[\kappa_md\left(\frac{m\pi}b\right)^2+i\Omega C_md\right]\Theta_m=p_0\delta_{m0},
\end{equation}
with $\nu_0=1$ and $\nu_m=2$ otherwise. The mean line temperature is $\Theta_0$. Solved with 120 cosines and perfect contacts, these equations give an in-phase film contribution of 0.2276 K. Sideways conduction and heat storage in the metal together change the uniform-flux value, 0.2286 K, by about half a percent.

The rms current is 51.6 mA and the voltage between the taps is 0.775 V. With $\alpha=0.003$ K$^{-1}$, a rough value, the result of part (a) gives
\begin{equation}
V_3=\tfrac12\times0.775\times0.003\times0.3388~\mathrm V=0.39~\mathrm{mV}.
\end{equation}
The current density, 1.3 MA/cm$^2$, is high for a thin metal line. Because the current reverses every half cycle, electromigration is much weaker than under a direct current of the same density, but any direct offset should be kept small. A thicker line carrying the same power would have a lower current density. Even if the whole peak voltage between the taps stood across the film, the field would be 0.037 MV/cm, far below the roughly 10 MV/cm at which good silica breaks down.

The line also loses heat to the air above it. Treat still air as another half space, with rough conductivity 0.026 W/(m K) and heat capacity 1.2 kJ/(m$^3$ K). Its thermal length is then 42 $\mu$m, and the formula of part (e), solved for the power, gives about $\pi\times0.026\times0.34/(0.92+1.42)=0.012$ W/m, or roughly 0.06\% of the heating. This estimate lets no heat pass between the air and the surface beside the line. That surface is cooler than the line and takes heat back from the air, so the net loss is smaller than the line's own loss. The figure is therefore only an order of magnitude. Adding the air's $\gamma$ to $1/Z$ in (\ref{theta}) lowers the in-phase line temperature and the film contribution by about 0.1\%. Radiation is far smaller. If the conductivity of silica changes by roughly 0.1\% per kelvin, the oscillation alters it by about 0.02\%, since the mean amplitude in the film under the line is about 0.22 K, midway between those at its two faces.

Among the thermal corrections evaluated here, contact resistance is the largest. A real silica film may also conduct less well than assumed if it is porous, and the AlN must be polished well enough for a 300 nm film to have uniform thickness.

\section*{Table of computed values}
\begin{verbatim}
Heating amplitude per length: 20.0 W/m
Heater full width: 20.0 um
Film thickness: 300 nm
Film conductivity: 1.30 W/(m K)
Film heat capacity (rough): 1.6 MJ/(m3 K)
AlN conductivity (rough): 170 W/(m K)
AlN heat capacity (rough): 2.4 MJ/(m3 K)
Current frequency: 1000 Hz
Heating angular frequency: 12566 rad/s
Heat flux amplitude: 1.000 MW/m2
Film area resistance t/k: 230.8 nK m2/W
Simple film temperature: 0.2308 K
Penetration depth in AlN: 75.1 um
Penetration depth in silica: 8.04 um
Bare substrate, integral, in phase: 0.1101 K
Bare substrate, logarithm, in phase: 0.1101 K
Bare substrate, mesh, in phase: 0.1102 K
With film, integral, in phase: 0.3388 K
With film, mesh, in phase: 0.3389 K
Film part, integral, in phase: 0.2286 K
Film part, mesh, in phase: 0.2287 K
Film part, integral, out of phase: -0.00035 K
500 Hz: bare 0.1231, total 0.3518, film 0.2287 K
1000 Hz: bare 0.1101, total 0.3388, film 0.2286 K
4000 Hz: bare 0.0844, total 0.3129, film 0.2284 K
Edge coefficient: 0.5428 (no unit)
Edge reduction, formula: 0.814 %
Edge reduction, integral: 0.814 %
Conductivity ratio squared: 5.85e-05 (no unit)
Contrast test, substrate k: 2.6 W/(m K)
Contrast test, integral: 0.7494 (no unit)
Contrast test, formula: 0.7500 (no unit)
Each interface (rough): 10 nK m2/W
Two interfaces, formula: 0.0200 K
Two interfaces, integral: 0.0198 K
Interface shift / simple film: 8.6 %
Apparent film conductivity: 1.207 W/(m K)
Metal thickness: 200 nm
Metal resistivity (rough): 30 nOhm m
Metal heat capacity (rough): 2.5 MJ/(m3 K)
Metal conductivity, Wiedemann-Franz: 244 W/(m K)
Film part with real metal line: 0.2276 K
Isothermal strip, extrapolated: 5.338 K
Isothermal strip, exact: 5.338 K
Line length between taps: 2.0 mm
Rms current: 51.6 mA
Rms line voltage: 0.775 V
Resistance coefficient (rough): 0.0030 1/K
In-phase rms third harmonic: 0.394 mV
Rms current density: 1.29 MA/cm2
Largest film field: 0.0365 MV/cm
Air coefficient (rough): 10 W/(m2 K)
Radiation coefficient, black: 6.12 W/(m2 K)
Surface loss / heating, large-surface air coefficient (far too low for this narrow line): 5.5e-06 (no unit)
Silica k slope (rough): 0.1 %/K
Silica k change at the line's full ac amplitude (film mean is smaller): 0.034 %
\end{verbatim}
